Bethe sum rule for the generalised oscillator strength

Premises and conventions

The target has N electrons of mass m and fixed nuclei. Its non-relativistic Hamiltonian is

H = Σ_j p_j²/2m + V(r₁, …, r_N),

where V is real, symmetric in the electrons, and depends on positions alone. There is no magnetic field and no spin-dependent term. |0⟩ is the normalised ground state, with energy E₀ and finite mean kinetic energy. The states |n⟩ form a complete orthonormal set of eigenstates, and E_n is the excitation energy measured from E₀. A sum over n includes an integral over the continuum. Since H is real, all wavefunctions, including |0⟩, are chosen real; in the continuum these are standing waves.

For momentum transfer ħq, with q = |q| > 0, define

ρ = Σ_j exp(i q·r_j),  M_n = ⟨n|ρ|0⟩,  ε_q = ħ²q²/2m,
f_n(q) = (E_n/ε_q) |M_n|².

The last quantity is the generalised oscillator strength. The claim is Σ_n f_n(q) = N for every q > 0.

Step 1: the single commutator

V commutes with ρ, so the kinetic energy alone contributes. The operator p_j acting on exp(i q·r_j) adds ħq, hence

p_j² exp(i q·r_j) = exp(i q·r_j) (p_j + ħq)².

Expanding the square and subtracting exp(i q·r_j) p_j² gives

[H, ρ] = Σ_j exp(i q·r_j) (ħ q·p_j/m + ε_q).  (1)

Step 2: the double commutator

ρ† contains exp(−i q·r_j). It commutes with every factor in (1) except p_j of the same electron, for which

[exp(−i q·r_j), q·p_j] = ħq² exp(−i q·r_j).

The two phase factors cancel, and each electron contributes ħ²q²/m:

[ρ†, [H, ρ]] = N ħ²q²/m.  (2)

Step 3: from the commutator to the sum

Write out the double commutator and take its mean in |0⟩, using H|0⟩ = E₀|0⟩ and ρρ† = ρ†ρ:

⟨0|[ρ†, [H, ρ]]|0⟩ = ⟨0|ρ†(H − E₀)ρ|0⟩ + ⟨0|ρ(H − E₀)ρ†|0⟩.

Inserting the complete set turns this into

Σ_n E_n |⟨n|ρ|0⟩|² + Σ_n E_n |⟨n|ρ†|0⟩|².

For real wavefunctions ⟨n|ρ†|0⟩ is the complex conjugate of ⟨n|ρ|0⟩. The two sums are therefore equal, and (2) gives

Σ_n E_n |M_n|² = N ħ²q²/2m = N ε_q.  (3)

Division by ε_q gives the Bethe sum rule:

Σ_n f_n(q) = N.  (4)

With the dynamic structure factor S(q,ω) = Σ_n |M_n|² δ(ω − E_n/ħ), equation (3) reads

∫ ω S(q,ω) dω = N ħq²/2m,

which is ħq²/2m per electron.

Step 4: small q

Let X = Σ_j x_j, with x_j the component of r_j along q. For n ≠ 0 the leading 1 in the expansion of exp(i q·r_j) drops out by orthogonality, so M_n = iq⟨n|X|0⟩ + O(q²) and

f_n(q) → (2mE_n/ħ²) |⟨n|X|0⟩|² as q → 0.

These are the dipole oscillator strengths. Their sum follows from [H, X] = −iħ Σ_j p_xj/m, which gives [X, [H, X]] = Nħ²/m. The mean of this double commutator is 2 Σ_n E_n |⟨n|X|0⟩|². The dipole strengths thus also add to N, which is the Thomas–Reiche–Kuhn rule.

Step 5: large q

Since (H − E₀)ρ|0⟩ = [H, ρ]|0⟩, equation (1) gives

(H − E₀ − ε_q)ρ|0⟩ = Σ_j exp(i q·r_j) (ħ q·p_j/m)|0⟩.

The phase factors do not change a norm, and the N electrons are identical. With p̄² the mean square of one electron's momentum component along q, the triangle inequality gives

Σ_n (E_n − ε_q)² |M_n|² ≤ N² ħ²q² p̄²/m².  (5)

For N = 1 there is one term on the right, and (5) is an equality. Set x_n = (E_n − ε_q)/ε_q, so that f_n = (1 + x_n)|M_n|². Where |x_n| ≥ η > 0, one has 1 + x_n ≤ x_n²/η² + x_n²/η. The strength outside the window |E_n − ε_q| < ηε_q is therefore at most

(1/η² + 1/η) · 4N² p̄²/(ħ²q²).

For any fixed η and fixed direction of q this vanishes as q → ∞. By (4), the whole strength N then gathers on the ridge E = ħ²q²/2m, in the sense of this relative window.

Step 6: bound levels of the hydrogen atom

Now N = 1 and |0⟩ is the 1s state. Lengths are in units of the Bohr radius a₀, K = qa₀, and energies are in units of Ry = ħ²/2ma₀². Then E_n = 1 − 1/n² and ε_q = K². From here f_n denotes the sum over all states of shell n.

Take z along q and parabolic coordinates ξ = r + z, η = r − z (this η is a coordinate), with volume element (ξ + η) dξ dη dφ/4. The φ integral removes all states with magnetic quantum number other than zero. The remaining states of shell n are

ψ = exp[−(ξ + η)/2n] L_a(ξ/n) L_b(η/n)/(√π n²),  a + b = n − 1,

with Laguerre polynomials L. The 1s state is exp[−(ξ + η)/2]/√π. Put s = (1 + 1/n − iK)/2, with conjugate s*. The Laplace transform

∫₀^∞ exp(−sξ) L_a(ξ/n) dξ = (s − 1/n)^a / s^(a+1),

and −d/ds for each extra factor ξ, give

M = (1/2n²) · [(s − 1/n)^a / s^(a+1)] · [(s* − 1/n)^b / (s*)^(b+1)] · w,
w = (a+1)/s − a/(s − 1/n) + (b+1)/s* − b/(s* − 1/n).

Define P = (1 + 1/n)² + K² and Q = (1 − 1/n)² + K². Then |s|² = P/4, |s − 1/n|² = Q/4 and P − Q = 4/n. Collecting real and imaginary parts,

w = 2³ (K/PQ) [K − i(a − b)/n].

Now square M and sum over a from 0 to n − 1, using Σ(a − b)² = n(n² − 1)/3:

Σ|M|² = (2⁸K²/n³) [K² + (1 − 1/n²)/3] (Q/P)ⁿ/(PQ)³.  (6)

Multiplication by E_n/K² gives

f_n = (2⁸/n³)(1 − 1/n²) [K² + (1 − 1/n²)/3] (Q/P)ⁿ/(PQ)³.  (7)

Numerical illustration: discrete against continuum share

The discrete share is d = Σ f_n over n ≥ 2, from (7). By (4) the continuum share must be c = 1 − d. To test this, c is computed separately from Bethe's formula for ionisation of the 1s state, taken here as a known result. For a final energy k² above threshold, the loss is E = 1 + k² and

df/dE = 2⁷E [K² + E/3] exp(−2θ/k) / {W³ [1 − exp(−2π/k)]},
W = (1 + K² − k²)² + 4k²,
θ = 2 arctan[2k/(1 + K² − k² + √W)].

Then c = ∫ (df/dE) 2k dk from k = 0 to ∞. At threshold the density joins that of the bound levels: the level spacing tends to 2/n³, and n³f_n/2 for n → ∞ has the same limit as df/dE for k → 0.

The terms up to n = 30 are summed singly, and the rest of each sum over n is replaced by the integral of the summand over continuous n from 30.5 to ∞. The first row is the dipole limit.

qa₀ | ridge energy (eV) | discrete d | continuum c | d + c
0 | 0 | 0.565 | 0.435 | 1.0000
0.5 | 3.40 | 0.379 | 0.621 | 1.0000
1.0 | 13.6 | 0.118 | 0.882 | 1.0000
2.0 | 54.4 | 0.00469 | 0.995 | 1.0000

The spectrum also obeys (5) as an equality. For the 1s state p̄² = ħ²/3a₀², so the right side is 4K²/3 in units of Ry². At qa₀ = 1.0 this is 1.333, and the sum over the elastic term, the bound levels and the continuum gives 1.333.

In the dipole limit more than half of the strength lies in the bound levels. Along the table the discrete share falls and the continuum takes up what it loses, while the total stays at 1. The bound levels all lie below 1 Ry, whereas the ridge moves up as K² Ry, so by Step 5 the discrete share tends to zero as q → ∞.